# Electron heating by reflection from an oscillating sheath edge: a program that tests the result

```python
"""
Result under test: electrons of a steady stream, reflected once by a wall that
oscillates with speed u(t), gain on average 4 m <u^2> per reflection
(sinusoidal wall; a skewed wall motion adds -2 m <u^3>/v).
m: electron mass, v: incident normal speed, < >: average over time.
u > 0 means that the wall recedes from the plasma.
Scaled units in the tracing: u0 = 1 (speed amplitude), omega = 1,
energy in m u0^2/2, so that 4 m <u^2> of a sinusoidal wall equals 4.
alpha: plasma drift velocity divided by wall speed.
"""
import numpy as np
from scipy import constants as const


def wall_position(t, skew):
    return np.sin(t) + 0.5 * skew * np.sin(2 * t)


def wall_speed(t, skew):
    return np.cos(t) + skew * np.cos(2 * t)


def trace(speeds, phases=400, alpha=0.0, skew=0.0, dt=0.05):
    """Follow electrons from uniformly spaced arrival times until they leave.
    Position = q + alpha*s(t), velocity = w + alpha*u(t)."""
    speeds = np.asarray(speeds, float)
    reach = 1 + 0.5 * abs(skew)
    w = np.repeat(speeds, phases)
    w_start = w.copy()
    t = np.tile(2 * np.pi * np.arange(phases) / phases, len(speeds))
    q = np.full(w.size, -reach)
    work, hits, u_hit = np.zeros((3, w.size))
    active = np.arange(w.size)
    for _ in range(60000):
        if active.size == 0:
            break
        t_end = t[active] + dt
        q_end = q[active] + w[active] * dt
        inside = q_end > (1 - alpha) * wall_position(t_end, skew)
        if inside.any():
            h = active[inside]
            low, high = np.zeros(h.size), np.full(h.size, dt)
            for _ in range(40):
                mid = 0.5 * (low + high)
                s = wall_position(t[h] + mid, skew)
                beyond = q[h] + w[h] * mid + alpha * s > s
                high = np.where(beyond, mid, high)
                low = np.where(beyond, low, mid)
            u = wall_speed(t[h] + high, skew)
            v = w[h] + alpha * u
            closing = v > u
            v_new = np.where(closing, 2 * u - v, v)
            w_new = v_new - alpha * u
            work[h] += v_new**2 - v**2
            hits[h] += closing
            u_hit[h] += np.where(closing, u, 0)
            q_end[inside] = q[h] + w[h] * high + w_new * (dt - high)
            w[h] = w_new
        q[active], t[active] = q_end, t_end
        gone = (q_end < -reach) & (w[active] < 0)
        active = active[~gone]
    assert active.size == 0
    shape = (len(speeds), phases)
    return [a.reshape(shape) for a in (w**2 - w_start**2, work, hits, u_hit)]


# Sinusoidal wall: mean gain, collision bias, spread, drift-diffusion relation
beam = np.array([4.0, 5.0, 6.0, 12.0])
gain, work, hits, u_hit = trace(beam)
assert np.all(hits == 1)
mean_gain = gain.mean(axis=1)
assert np.allclose(mean_gain, 4, atol=1e-6)
bias = u_hit.mean(axis=1) * beam
assert np.allclose(bias, -0.5, atol=1e-6)
quadratic_part = (4 * u_hit**2).mean(axis=1)
assert np.allclose(quadratic_part, 2, atol=1e-6)
second = (gain**2).mean(axis=1)
assert np.allclose(second, 16 * (0.5 * beam**2 + 3 * 3 / 8), rtol=1e-6)
half_slope = 0.5 * (second[2] - second[1]) / (beam[2]**2 - beam[1]**2)
assert abs(half_slope - mean_gain[1]) < 1e-5

# Skewed wall motion: the third moment of the wall speed enters
skew = 0.5
t_grid = 2 * np.pi * np.arange(1000) / 1000
u_grid = wall_speed(t_grid, skew)
skew_gain = trace([5.0], skew=skew)[0].mean()
skew_formula = 8 * np.mean(u_grid**2) - 4 * np.mean(u_grid**3) / 5.0
assert abs(skew_gain - skew_formula) < 1e-6

# Plasma that oscillates with the fraction alpha of the wall speed
for alpha in (0.3, 0.7, 1.0):
    g, wk, _, _ = trace([6.0], alpha=alpha)
    assert abs(g.mean() / 4 - (1 - alpha)**2) < 1e-6
    assert abs(wk.mean() / 4 - (1 - alpha)) < 1e-6

# Lowest speed above which no electron is hit twice (sinusoidal wall)
scan = np.arange(2.0, 3.001, 0.02)
repeated = (trace(scan)[2] > 1).any(axis=1)
threshold_traced = scan[repeated].max()
first = np.linspace(-1, 1, 801)[:, None]
delay = np.linspace(0.5, 8, 1501)[None, :]
chord = (np.sin(first) - np.sin(first + delay)) / delay
threshold = (chord + 2 * np.cos(first)).max()
assert abs(threshold - threshold_traced) < 0.03


def soft_sheath_gain(v, ratio, n=2000):
    """Mean gain / (4 m <u^2>) for uniform ions and no electron charge in the
    sheath; ratio = omega_p/omega."""
    te = 2 * np.pi * np.arange(n) / n
    k = ratio**2 / (ratio**2 - 1)
    c = (1 - k) * np.sin(te)
    d = (v - k * np.cos(te)) / ratio
    low = np.full(n, 0.5 * np.pi / ratio)
    high = 3 * low
    for _ in range(55):
        mid = 0.5 * (low + high)
        depth = ((k - 1) * np.sin(te + mid) + c * np.cos(ratio * mid)
                 + d * np.sin(ratio * mid))
        low = np.where(depth > 0, mid, low)
        high = np.where(depth > 0, high, mid)
    v_out = (k * np.cos(te + low) - ratio * c * np.sin(ratio * low)
             + ratio * d * np.cos(ratio * low))
    return np.mean((v_out**2 - v**2) * (v - np.cos(te)) / v) / 4


def soft_formula(ratio):
    return (ratio**2 / (ratio**2 - 1) * np.cos(np.pi / (2 * ratio)))**2


for ratio in (6.0, 12.0):
    assert abs(soft_sheath_gain(30.0, ratio) - soft_formula(ratio)) < 3e-4


def maxwell_wall_gain(amplitude, alpha, step):
    """Wall energy per reflection / (4 m <u^2>), Maxwellian plasma electrons.
    Speeds in sqrt(kT/m); step: static potential step in kT/e."""
    dv = 0.002
    v = (np.arange(5000) + 0.5) * dv
    power = rate = 0.0
    for u in amplitude * np.cos(2 * np.pi * (np.arange(120) + 0.5) / 120):
        f = np.exp(step - 0.5 * (np.sqrt(v**2 + 2 * step) - alpha * u)**2)
        closing = np.clip(v - u, 0, None)
        power += -2 * u * np.sum(closing**2 * f) * dv
        rate += np.sum(closing * f) * dv
    return power / rate / (2 * amplitude**2)


# Worked example: argon discharge, illustrative values, not self-consistent.
# At this pressure and gap an ion-fluid estimate puts n_sheath/n_bulk near 0.3,
# not 0.1, so plasma drift would lower the gain much more than it does here.
# The sheath heating found here is also too small to sustain the discharge.
m, e, eps0 = const.m_e, const.e, const.epsilon_0
frequency = 13.56e6
T_eV = 3.0
n_sheath, n_bulk = 1e15, 1e16
current = 20.0
pressure = 10e-3 * const.torr
gas_T = 300.0
sigma_gas = 1e-19
gap = 0.05
ion_mass = 39.95 * const.atomic_mass

omega = 2 * np.pi * frequency
u0 = current / (e * n_sheath)
s0 = u0 / omega
v_th = np.sqrt(T_eV * e / m)
v_mean = np.sqrt(8 / np.pi) * v_th
variance = u0**2 / 2
gain_J = 4 * m * variance
flux = n_sheath * v_mean / 4
power = gain_J * flux
rms_J = 2 * m * np.sqrt(variance * v_mean**2 + 3 * 3 / 8 * u0**4)
sheath_volts = e * n_sheath * (2 * s0)**2 / (2 * eps0)

v_grid = (np.arange(20000) + 0.5) * 10 * v_th / 20000
f_grid = n_sheath * np.exp(-0.5 * (v_grid / v_th)**2)
f_grid /= np.sqrt(2 * np.pi) * v_th
flux_sum = np.sum(v_grid * f_grid) * (v_grid[1] - v_grid[0])
assert abs(flux_sum / flux - 1) < 1e-5

# Slow electrons and repeated hits, by tracing the slow part of the stream
a = v_th / u0
x, wx = np.polynomial.legendre.leggauss(10)
nodes = np.concatenate([0.5 * (x + 1), x + 2])
weights = np.concatenate([0.5 * wx, wx])
weights = weights * nodes / a**2 * np.exp(-0.5 * (nodes / a)**2)
slow_gain, _, slow_hits, _ = trace(nodes)
visit_ratio = 1 + np.sum(weights * (slow_gain.mean(axis=1) / 4 - 1))
hits_per_visit = 1 + np.sum(weights * (slow_hits.mean(axis=1) - 1))
slow_fraction = 1 - np.exp(-0.5 * (threshold / a)**2)
assert abs(visit_ratio - 1) < 0.05

# Plasma drift, without and with a static potential step at the sheath
drift = n_sheath / n_bulk
step = np.log(n_bulk / n_sheath)
still = maxwell_wall_gain(u0 / v_th, 0.0, 0.0)
moving = maxwell_wall_gain(u0 / v_th, drift, 0.0)
stepped = maxwell_wall_gain(u0 / v_th, drift, step)
assert abs(still - 1) < 0.01
assert abs(moving - (1 - drift)) < 0.01

omega_p = np.sqrt(n_sheath * e**2 / (eps0 * m))
soft = soft_sheath_gain(v_mean / u0, omega_p / omega)
free_path = const.k * gas_T / (pressure * sigma_gas)
bohm = np.sqrt(T_eV * e / ion_mass)
lost = 4 * bohm / v_mean

print("TESTS (scaled: gain / 4m<u^2>, sinusoidal wall)")
for b, g in zip(beam, mean_gain):
    print(f"traced gain at v = {b:.0f} u0: {g / 4:.6f}")
print(f"part from quadratic term: {quadratic_part[0] / 4:.4f}")
print(f"part from collision bias: {-bias[0]:.4f}")
print(f"half slope of spread: {half_slope / 4:.6f}")
print(f"skewed wall, v = 5 u0, traced: {skew_gain / 4:.5f}")
print(f"skewed wall, formula: {skew_formula / 4:.5f}")
print(f"single-hit threshold v/u0, geometry: {threshold:.3f}")
print(f"largest scanned v/u0 with a second hit: {threshold_traced:.2f}")
print(f"soft sheath, omega_p/omega = 6, traced: "
      f"{soft_sheath_gain(30.0, 6.0):.4f}")
print(f"soft sheath, omega_p/omega = 6, formula: {soft_formula(6.0):.4f}")
print("EXAMPLE INPUTS (illustrative, not a self-consistent discharge)")
print(f"frequency: {frequency / 1e6:.2f} MHz")
print(f"electron temperature: {T_eV:.1f} eV")
print(f"sheath density: {n_sheath / 1e6:.1e} cm^-3")
print(f"bulk density: {n_bulk / 1e6:.1e} cm^-3")
print(f"rf current amplitude: {current / 10:.1f} mA/cm2")
print(f"argon pressure: {pressure / const.torr * 1e3:.1f} mTorr")
print(f"gas temperature: {gas_T:.0f} K")
print(f"electron-argon cross section: {sigma_gas * 1e4:.1e} cm2")
print(f"gap: {gap * 100:.1f} cm")
print("EXAMPLE RESULTS")
print(f"wall speed amplitude u0: {u0:.4e} m/s")
print(f"wall excursion amplitude: {s0 * 1e3:.3f} mm")
print(f"largest sheath voltage, uniform ions, if least width is zero: {sheath_volts:.1f} V")
print(f"mean electron speed: {v_mean:.4e} m/s")
print(f"u0 / mean electron speed: {u0 / v_mean:.4f}")
print(f"wall-speed variance: {variance:.4e} m2/s2")
print(f"mean gain per reflection: {gain_J:.4e} J")
print(f"mean gain per reflection: {gain_J / e:.4f} eV")
print(f"rms energy change at mean speed: {rms_J / e:.3f} eV")
print(f"electron flux to wall: {flux / 1e4:.4e} cm^-2 s^-1")
print(f"heating power per sheath area: {power / 10:.4f} mW/cm2")
print("NEGLECTED EFFECTS")
print(f"flux share below single-hit threshold: {slow_fraction:.4f}")
print(f"Maxwellian gain per visit / 4m<u^2>: {visit_ratio:.3f}")
print(f"reflections per visit: {hits_per_visit:.3f}")
print(f"drift ratio alpha: {drift:.2f}")
print(f"wall energy factor, drift, no step: {moving:.3f}")
print(f"random energy factor (1-alpha)^2, no step: {(1 - drift)**2:.3f}")
print(f"static potential step: {step * T_eV:.2f} V")
print(f"wall energy factor, drift and step: {stepped:.3f}")
print(f"omega_p/omega at sheath density: {omega_p / omega:.2f}")
print(f"soft-sheath factor at mean speed: {soft:.4f}")
print(f"mean free path in gas: {free_path * 100:.2f} cm")
print(f"share crossing gap uncollided: {np.exp(-gap / free_path):.3f}")
print(f"share of electrons lost to electrode: {lost:.4f}")
print(f"energy lost so per incident electron, potential barrier omitted: {2 * T_eV * lost:.4f} eV")
print("checks complete")
```

Running it gives:

```
TESTS (scaled: gain / 4m<u^2>, sinusoidal wall)
traced gain at v = 4 u0: 1.000000
traced gain at v = 5 u0: 1.000000
traced gain at v = 6 u0: 1.000000
traced gain at v = 12 u0: 1.000000
part from quadratic term: 0.5000
part from collision bias: 0.5000
half slope of spread: 1.000000
skewed wall, v = 5 u0, traced: 1.17500
skewed wall, formula: 1.17500
single-hit threshold v/u0, geometry: 2.237
largest scanned v/u0 with a second hit: 2.22
soft sheath, omega_p/omega = 6, traced: 0.9871
soft sheath, omega_p/omega = 6, formula: 0.9871
EXAMPLE INPUTS (illustrative, not a self-consistent discharge)
frequency: 13.56 MHz
electron temperature: 3.0 eV
sheath density: 1.0e+09 cm^-3
bulk density: 1.0e+10 cm^-3
rf current amplitude: 2.0 mA/cm2
argon pressure: 10.0 mTorr
gas temperature: 300 K
electron-argon cross section: 1.0e-15 cm2
gap: 5.0 cm
EXAMPLE RESULTS
wall speed amplitude u0: 1.2483e+05 m/s
wall excursion amplitude: 1.465 mm
largest sheath voltage, uniform ions, if least width is zero: 77.7 V
mean electron speed: 1.1592e+06 m/s
u0 / mean electron speed: 0.1077
wall-speed variance: 7.7913e+09 m2/s2
mean gain per reflection: 2.8390e-20 J
mean gain per reflection: 0.1772 eV
rms energy change at mean speed: 1.179 eV
electron flux to wall: 2.8979e+16 cm^-2 s^-1
heating power per sheath area: 0.8227 mW/cm2
NEGLECTED EFFECTS
flux share below single-hit threshold: 0.0712
Maxwellian gain per visit / 4m<u^2>: 1.004
reflections per visit: 1.007
drift ratio alpha: 0.10
wall energy factor, drift, no step: 0.899
random energy factor (1-alpha)^2, no step: 0.810
static potential step: 6.91 V
wall energy factor, drift and step: 0.828
omega_p/omega at sheath density: 20.94
soft-sheath factor at mean speed: 0.9989
mean free path in gas: 3.11 cm
share crossing gap uncollided: 0.200
share of electrons lost to electrode: 0.0093
energy lost so per incident electron, potential barrier omitted: 0.0557 eV
checks complete
```
